\section*{Median nearest-neighbour distance of randomly placed donors}

\section*{The question}

A large n-type crystal contains $n=1\times10^{17}$ donors per cubic centimetre. Each donor is placed independently of the others, with equal probability per unit volume. The nearest-neighbour distance $r$ of a donor runs from its centre to the centre of the closest other donor. Surfaces, the discreteness of the lattice and forces between donors are ignored until parts (e) and (g).

Where a host material is needed, take CdTe, whose lowest conduction band is nearly isotropic, with these rough values: relative permittivity $\varepsilon=10$, effective mass $m^*=0.10\,m$ with $m$ the free-electron mass, and cubic lattice constant $0.65$ nm.

\section*{Part (a): the distribution}

\textbf{Question.} Find the probability $F(r)$ that a donor has at least one other donor within a distance $r$.

\textbf{Answer.} It is easier to find the probability that there is no other donor within $r$. Let the crystal have volume $V$ and contain $N$ donors, so that $n=N/V$. Choose one donor and draw around it a sphere of volume
\begin{equation}
v=\frac{4\pi r^3}{3},
\end{equation}
which is taken to lie wholly inside the crystal. A second donor falls in this sphere with probability $v/V$ and misses it with probability $1-v/V$. The $N-1$ other donors are independent, so their probabilities multiply:
\begin{equation}
P_0=\left(1-\frac{v}{V}\right)^{N-1}=\left(1-\frac{nv}{N}\right)^{N-1}.
\label{finite}
\end{equation}

Now let the crystal grow at fixed $n$ and fixed $r$. Since $nv/N$ becomes small, the expansion $\ln(1-x)=-x-x^2/2-\dots$ gives
\begin{equation}
\ln P_0=(N-1)\left[-\frac{nv}{N}-\frac{(nv)^2}{2N^2}-\dots\right]\longrightarrow -nv .
\end{equation}
The first term tends to $-nv$ because $(N-1)/N\to1$; the second vanishes as $1/N$. Therefore $P_0=e^{-nv}$, and
\begin{equation}
F(r)=1-\exp\left(-\frac{4\pi n r^3}{3}\right).
\label{F}
\end{equation}

For small $r$ the exponential can be expanded, and $F\approx 4\pi nr^3/3$. This is the mean number of other donors in the sphere, as it should be when finding two of them there is very unlikely. For large $r$, $F$ tends to one.

\section*{Part (b): the median}

\textbf{Question.} Find the distance within which half of the donors have a neighbour, and evaluate it in nanometres.

\textbf{Answer.} The median $r_{\rm med}$ is defined by $F(r_{\rm med})=1/2$. From equation (\ref{F}),
\begin{equation}
\exp\left(-\frac{4\pi n r_{\rm med}^3}{3}\right)=\frac12 .
\end{equation}
Taking the logarithm of both sides and changing the sign gives
\begin{equation}
\frac{4\pi n r_{\rm med}^3}{3}=\ln 2
\quad\Longrightarrow\quad
r_{\rm med}=\left(\frac{3\ln2}{4\pi n}\right)^{1/3}.
\label{median}
\end{equation}

Since $1\ {\rm cm}=10^7$ nm, one cubic centimetre is $10^{21}\ {\rm nm}^3$, and
\begin{equation}
n=\frac{10^{17}}{10^{21}}\ {\rm nm}^{-3}=10^{-4}\ {\rm nm}^{-3}.
\end{equation}
The median sphere has volume $\ln2/n=6931.5\ {\rm nm}^3$. Hence
\begin{equation}
r_{\rm med}^3=\frac{3\times6931.5}{4\pi}\ {\rm nm}^3=1654.8\ {\rm nm}^3,
\qquad
r_{\rm med}=11.83\ {\rm nm}.
\end{equation}
To three figures the answer is $11.8$ nm, or $1.18\times10^{-6}$ cm.

The median sphere contains $\ln2\approx0.69$ other donors on average, although it is empty half of the time. The mean count exceeds one half because some of these spheres contain two or more donors, and each of those donors adds to the mean.

A direct test uses 100\,000 random points at this density in a cube with periodic boundaries, which has no surfaces. Measuring each point's nearest-neighbour distance, without assuming equation (\ref{F}), gives a median of $11.83$ nm, with a sampling scatter of about $0.02$ nm from one random sample to another.

\section*{Part (c): dependence on density}

\textbf{Question.} How does the median change if the density is eight times larger? How does it change if the density is 10\% lower than stated?

\textbf{Answer.} Equation (\ref{median}) contains the density as $n^{-1/3}$, so
\begin{equation}
\frac{r_{\rm med}(n_2)}{r_{\rm med}(n_1)}=\left(\frac{n_1}{n_2}\right)^{1/3}.
\end{equation}
For $n_2=8n_1$ the ratio is $8^{-1/3}=1/2$: the median is halved. Random points placed in the same cube at the two densities give a ratio of the lower-density median to the higher-density one of $2.00$, with sampling scatter in the third decimal place.

For $n_2=0.9n_1$,
\begin{equation}
r_{\rm med}=0.9^{-1/3}\times11.83\ {\rm nm}=12.25\ {\rm nm}.
\end{equation}
This is an increase of $3.6\%$ relative to the original median. The cube root weakens the effect of an error in density, but a 10\% error still changes the first decimal place of the answer.

\section*{Part (d): other measures of spacing}

\textbf{Question.} Find the quartiles and the mean of the nearest-neighbour distance. Is $n^{-1/3}$ a good estimate of the typical distance to the nearest donor?

\textbf{Answer.} Let a fraction $p$ of the donors have a neighbour within $r_p$. Setting $F(r_p)=p$ gives $\exp(-4\pi nr_p^3/3)=1-p$, and so
\begin{equation}
r_p=\left[\frac{-3\ln(1-p)}{4\pi n}\right]^{1/3}.
\end{equation}
The lower quartile, $p=1/4$, is $8.82$ nm. The upper quartile, $p=3/4$, is $14.90$ nm. Half of the donors therefore have nearest-neighbour distances between these two values, a wide spread compared with the median itself.

For the mean, write $S(r)=1-F(r)$. The probability density of $r$ is $-dS/dr$, and integration by parts gives
\begin{equation}
\langle r\rangle=-\int_0^\infty r\frac{dS}{dr}\,dr
=-\bigl[rS\bigr]_0^\infty+\int_0^\infty S\,dr
=\int_0^\infty e^{-cr^3}dr,
\qquad c=\frac{4\pi n}{3}.
\end{equation}
The boundary term is zero at $r=0$ because of the factor $r$, and at infinity because of the exponential. Substitute $t=cr^3$, so that $r=c^{-1/3}t^{1/3}$ and $dr=\frac13c^{-1/3}t^{-2/3}dt$:
\begin{equation}
\langle r\rangle=\frac{c^{-1/3}}{3}\int_0^\infty t^{-2/3}e^{-t}dt
=\frac{c^{-1/3}}{3}\,\Gamma\left(\tfrac13\right)
=\Gamma\left(\tfrac43\right)\left(\frac{3}{4\pi n}\right)^{1/3}.
\end{equation}
The integral is the definition of $\Gamma(1/3)$, and the last step uses $\Gamma(x+1)=x\Gamma(x)$. The result is $11.93$ nm, less than 1\% above the median.

The cube-root spacing is $n^{-1/3}=21.54$ nm. It is the edge of a cube whose volume is the average volume per donor. The fraction of donors whose nearest neighbour is farther away than this is
\begin{equation}
1-F(n^{-1/3})=\exp\left(-\frac{4\pi}{3}\right)=0.0152.
\end{equation}
Thus $98.5\%$ of the donors have a closer neighbour, and $n^{-1/3}$ is a poor estimate of the nearest-neighbour distance in a random arrangement. It would be the nearest-neighbour distance if the donors formed a simple cubic lattice.

\section*{Part (e): lattice sites and surfaces}

\textbf{Question.} Suppose the donors replace Cd atoms, which form a face-centred cubic lattice. Does this alter the median appreciably? What is the median for a donor lying on a flat surface of the crystal?

\textbf{Answer.} The face-centred cubic lattice has four sites per cube of edge $0.65$ nm. The fraction of sites occupied by donors is therefore
\begin{equation}
x=\frac{n\,(0.65\ {\rm nm})^3}{4}=6.87\times10^{-6}.
\end{equation}
If each site is occupied independently with this probability, $M$ sites around a donor are all free of other donors with probability $(1-x)^M$. Setting this to one half gives
\begin{equation}
M=\frac{\ln2}{-\ln(1-x)}\approx\frac{\ln2}{x}\approx1.0\times10^5 .
\end{equation}
So many sites fill a sphere almost as a continuum would. Counting the actual lattice sites outwards from a donor gives a median of $11.82$ nm, which differs from the continuum value by $0.01$ nm. The discreteness of the lattice is negligible here.

A donor on a flat surface has other donors on one side of it, so the sphere is replaced by a half-sphere of volume $2\pi r^3/3$. The argument of part (a) holds with this volume:
\begin{equation}
\frac{2\pi n r_{\rm surf}^3}{3}=\ln2
\quad\Longrightarrow\quad
r_{\rm surf}=2^{1/3}r_{\rm med}=14.90\ {\rm nm}.
\end{equation}
This equals the upper quartile in the bulk for a simple reason. The upper quartile requires $nv=\ln4=2\ln2$, which also doubles the median value of $r^3$.

A donor deeper than $r_{\rm med}$ has its whole median sphere inside the crystal, so its median is unchanged. In a layer $1000$ nm thick, the two surface regions of depth $11.83$ nm hold about $2.4\%$ of the donors. The surface then matters little for the layer as a whole, but it would matter for a film a few tens of nanometres thick.

\section*{Part (f): donor orbitals and the metal-insulator transition}

\textbf{Question.} Treat an isolated donor in CdTe as a hydrogen atom with the given $m^*$ and $\varepsilon$. Find its radius $a$ and binding energy. Compare $a$ with the donor spacing, and say what follows about the metal-insulator transition.

\textbf{Answer.} Within the effective-mass approximation the electron obeys
\begin{equation}
-\frac{\hbar^2}{2m^*}\nabla^2\psi-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\psi=E\psi ,
\end{equation}
where $r$ is now the distance of the electron from the donor, and $E$ is measured from the conduction-band edge. Try $\psi=e^{-r/a}$. For a function of $r$ alone,
\begin{equation}
\nabla^2\psi=\frac{d^2\psi}{dr^2}+\frac2r\frac{d\psi}{dr}
=\left(\frac1{a^2}-\frac{2}{ar}\right)\psi .
\end{equation}
Inserting this and dividing by $\psi$ gives
\begin{equation}
-\frac{\hbar^2}{2m^*a^2}
+\frac1r\left(\frac{\hbar^2}{m^*a}-\frac{e^2}{4\pi\varepsilon_0\varepsilon}\right)=E .
\end{equation}
The equation must hold at every $r$, so the bracket must vanish. With the hydrogen Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$,
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m^*e^2}
=a_0\,\frac{\varepsilon}{m^*/m}=5.29\ {\rm nm}.
\end{equation}
The remaining constant term is the energy. Since $\hbar^2/(2ma_0^2)$ is the hydrogen binding energy, $13.6$ eV,
\begin{equation}
-E=\frac{\hbar^2}{2m^*a^2}
=13.6\ {\rm eV}\times\frac{m^*/m}{\varepsilon^2}=13.6\ {\rm meV}.
\end{equation}
The trial function has no nodes, so this is the ground state. The repeated digits arise because the chosen values make $(m^*/m)/\varepsilon^2=10^{-3}$.

The median distance is $11.83/5.29=2.24$ donor radii. The fraction of donors with a neighbour within $2a$ is
\begin{equation}
F(2a)=1-\exp\left(-\frac{32\pi na^3}{3}\right)=0.391 .
\end{equation}
For these donors the picture of an isolated hydrogen atom is doubtful, because the orbitals of close neighbours overlap strongly. The coupling also varies from donor to donor. Between the lower and upper quartiles of distance, the orbital amplitude $e^{-r/a}$ at the neighbour's position falls by a factor
\begin{equation}
\exp\left(\frac{14.90-8.82}{5.29}\right)\approx3.2 .
\end{equation}
The amplitude overstates the change in the coupling itself. The hopping integral between two such orbitals is proportional to $(1+r/a)\,e^{-r/a}$, and it falls by a factor of about $2.2$ over the same range. An impurity band formed from such donors is therefore markedly disordered, unlike a band of equally spaced atoms.

The Mott criterion, a rule of thumb, places the transition near $n^{1/3}a\approx0.25$. Here
\begin{equation}
n^{1/3}a=\frac{5.29}{21.54}=0.246 .
\end{equation}
The example lies in the transition region, but this number cannot decide whether the sample is a metal. The critical density varies as $a^{-3}$, so a 10\% increase in $a$ lowers it by 25\% and a 10\% decrease raises it by 37\%, and the inputs are only rough.

Nor can the median distance decide the matter. Conduction through the impurity band needs connections that extend across the crystal. Two donors can be each other's nearest neighbours and still be far from all the rest.

\section*{Part (g): repulsion between mobile donors}

\textbf{Question.} Suppose the donors are singly charged positive ions, able to move until the cooling crystal reaches $800$ K, where their positions freeze. Explain how their repulsion changes the median, and estimate the size of the change.

\textbf{Answer.} Repulsion makes close pairs less likely, so the donors are no longer independent and equation (\ref{F}) no longer holds exactly. The strength of the effect is measured by the Bjerrum length $\ell$, the distance at which the unscreened repulsion energy of two ions equals $k_BT$:
\begin{equation}
\frac{e^2}{4\pi\varepsilon_0\varepsilon\,\ell}=k_BT
\quad\Longrightarrow\quad
\ell=\frac{e^2}{4\pi\varepsilon_0\varepsilon k_BT}=2.09\ {\rm nm}.
\end{equation}

The conduction electrons weaken the repulsion. Let $\phi$ be the extra potential near an ion. For non-degenerate electrons of mean density $n$, the local density is $n e^{e\phi/k_BT}\approx n(1+e\phi/k_BT)$ when $e\phi\ll k_BT$. The extra charge density is $-ne^2\phi/k_BT$, and Poisson's equation outside the ion becomes
\begin{equation}
\nabla^2\phi=\frac{ne^2}{\varepsilon_0\varepsilon k_BT}\phi=4\pi\ell n\,\phi\equiv\frac{\phi}{\lambda^2}.
\end{equation}
Its decaying spherical solution is proportional to $e^{-r/\lambda}/r$, with
\begin{equation}
\lambda=\frac{1}{\sqrt{4\pi\ell n}}=19.5\ {\rm nm}.
\end{equation}
Close to the ion the potential must be the unscreened one, which fixes the prefactor. The pair energy is then
\begin{equation}
\frac{U(r)}{k_BT}=\frac{\ell}{r}\,e^{-r/\lambda}.
\end{equation}
At $r=11.83$ nm this is $(2.09/11.83)\,e^{-11.83/19.5}\approx0.10$. The Boltzmann factor $e^{-0.10}\approx0.90$ shows that the repulsion is weak at the median distance, though not negligible. The linear form becomes less accurate towards the ion, and $e\phi$ reaches $k_BT$ at a distance of about $\ell$. Pairs as close as that are rare: even for random donors $F(\ell)$ is only about $0.4\%$.

The other ions also influence where a given pair can sit, so the median was found by Monte Carlo sampling of many ions with this pair energy. Sixty periodic boxes of 100 donors were used, with density, temperature and screening length held fixed. The median was $11.89$ nm without repulsion and $12.26$ nm with it, a shift of about $0.4$ nm, or 3 to 4\%. Added to the infinite-crystal value, this gives a median between $12.2$ and $12.3$ nm.

The value without repulsion lies $0.06$ nm above $r_{\rm med}$. Part of this comes from the finite box: solving equation (\ref{finite}) for $P_0=1/2$ with $N=100$ raises the median by about $0.2\%$, or $0.03$ nm. The rest is probably sampling scatter, which is why the shift is quoted to one decimal place.

\section*{Comparison with real crystals}

The permittivity, mass and lattice constant are close to those of CdTe. The result $11.8$ nm depends on the density alone, so it holds equally for independent random donors in Si, Ge or SiC. The radius in part (f) does not carry over, since the conduction bands of those hosts have several anisotropic valleys.

Charged defects in real CdTe matter in two ways. Cadmium vacancies act as acceptors: they can bind to donors, so that the donor positions are no longer independent, and they compensate donors by taking up their electrons. Because of compensation, the density in equation (\ref{median}) must be that of the donor atoms, not that of the free electrons. If half of the donors were compensated and the measured electron density were $10^{17}\ {\rm cm}^{-3}$, the donor density would be twice as large, provided that every uncompensated donor is ionised. The median for random donors would then be $11.83/2^{1/3}\approx9.4$ nm, a larger change than the one found for repulsion in part (g). If some electrons remain bound to donors at the measuring temperature, as they would at room temperature for an isolated level $13.6$ meV deep, the donor density is higher still and the median smaller. Attraction between donors and vacancies would alter the arrangement further, and is not included in either estimate. The main computed values are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
Donor density: 1.0e+17 cm^-3
Donor density converted: 1.0e-04 nm^-3
ln 2: 0.69315
Median sphere volume: 6931.5 nm^3
Cube of median distance: 1654.8 nm^3
Median nearest-neighbour distance: 11.83 nm
Same, converted: 1.183e-06 cm
Median from 100000 random donors: 11.83 nm
Lower quartile: 8.82 nm
Upper quartile: 14.90 nm
Mean nearest-neighbour distance: 11.93 nm
Cube-root spacing n^(-1/3): 21.54 nm
Fraction beyond cube-root spacing: 0.0152
Simulated median ratio, n to 8n: 2.000
CdTe relative permittivity (rough): 10
CdTe effective mass ratio (rough): 0.10
CdTe lattice constant (rough): 0.65 nm
Donor radius: 5.29 nm
Isolated-donor binding energy: 13.6 meV
Median distance / donor radius: 2.24
Fraction with neighbour within 2 radii: 0.391
Mott product n^(1/3) a: 0.246
Fraction of cation sites occupied: 6.87e-06
Median on cation sites: 11.82 nm
Median for a surface donor: 14.90 nm
Median at 10% lower density: 12.25 nm
Freeze-in temperature (rough): 800 K
Bjerrum length at freeze-in: 2.09 nm
Electron screening length: 19.5 nm
Simulated median, no repulsion: 11.89 nm
Simulated median, with repulsion: 12.26 nm
Shift from repulsion: 0.4 nm
\end{verbatim}
